\section*{Warm-up time of a silicon wafer above a proximity hotplate}

\section{The decision and the quick estimate}

A calculation of acid diffusion in a photoresist needs a bake time and a temperature. Suppose the recipe says 60 s on a plate at 110 $^\circ$C. May the calculation use 60 s at the plate temperature, or must it follow the wafer as it warms? The answer depends on the warm-up time constant.

Take a 300 mm silicon wafer of thickness $d=775\ \mu$m, held at a gap $g=100\ \mu$m above the plate by small spacers, placed so that the wafer hardly sags. Heat must cross the air, a poor conductor, to warm the silicon, which stores nearly all of it. Per unit area, with rough room-temperature data, the silicon stores
\[
\rho c d=(2330)(710)(775\times10^{-6})
\approx1.28\times10^3\ \mathrm{J\,m^{-2}\,K^{-1}},
\]
and the air conducts
\[
\frac{k}{g}=\frac{0.0260}{100\times10^{-6}}
=260\ \mathrm{W\,m^{-2}\,K^{-1}} .
\]
Here $\rho$ and $c$ are the density and specific heat of silicon, and $k$ is the conductivity of air. The ratio of storage to conductance is a time,
\[
\tau\approx\frac{1.28\times10^3}{260}\ \mathrm{s}\approx4.9\ \mathrm{s}.
\]
This is the time in which about 63\% of the temperature step is covered. It is not the time needed to reach the bake temperature.

\section{Energy balance}

Let the plate stay at $T_p$, let the wafer have one temperature $T(t)$, and let the air carry heat by steady conduction. For now, other heat paths are omitted. With $C=\rho c d$ and $h=k/g$, the heat gained by unit area of wafer equals the heat crossing the gap:
\begin{equation}
C\frac{dT}{dt}=h(T_p-T).
\end{equation}
Define the remaining difference $\theta=T_p-T$. Since $T_p$ is constant, $d\theta/dt=-dT/dt$, so
\begin{equation}
\frac{d\theta}{dt}=-\frac{h}{C}\theta,
\qquad
\theta=\Delta T\,e^{-t/\tau},
\qquad
\tau=\frac{C}{h}=\frac{\rho c d g}{k}.
\label{eq:tau}
\end{equation}
Here $\Delta T$ is the initial difference. At fixed material properties, $\tau$ is proportional to both thickness and gap. Wafer area cancels, because storage and conductance both grow with it.

The material data should suit the actual temperatures. The wafer starts at 296.15 K and the plate is at 383.15 K, so $\Delta T=87.0$ K. The midpoint of the wafer's range is 339.65 K. The air between a wafer at that temperature and the plate has mean temperature 361.40 K. I use the rough laws
\[
c=710+0.8(T-300),\qquad
k=0.0260\left(\frac{T}{300}\right)^{0.8},
\]
with $T$ in K and $c$, $k$ in the SI units above. They give $c=741.7$ and $k=0.0302$, hence
\[
C=1339\ \mathrm{J\,m^{-2}\,K^{-1}},\quad
h=301.8\ \mathrm{W\,m^{-2}\,K^{-1}},\quad
\tau=\frac{1339}{301.8}\ \mathrm{s}=4.44\ \mathrm{s}.
\]
The quick estimate was longer because it put the air at 300 K, colder than the gap's mean temperature at any stage. Warm data raise $k$ by about 16\% but $c$ by about 4\%.

Does one constant suffice while both properties change? For steady conduction the flux $q=-k(T)\,dT/dz$ is independent of height $z$. Integrating from plate to wafer gives
\[
q=\frac1g\int_T^{T_p}k(T')\,dT'.
\]
During warm-up the air's mean temperature rises from 339.65 to 383.15 K, so $k$ rises by the factor $(383.15/339.65)^{0.8}\approx1.10$. The specific heat of silicon also rises by about 10\%. These changes nearly cancel in $C/h$. Integration of the energy balance with both laws retained gives a 63\% time of 4.44 s, in agreement with the single-constant result.

The time to come within a difference $\delta$ of the plate follows by setting $\theta=\delta$:
\begin{equation}
t_\delta=\tau\ln\frac{\Delta T}{\delta}.
\end{equation}
For $\delta=1$ K this is $4.44\ln87=19.8$ s. The nonlinear integration also gives 19.8 s. A five-second constant therefore means a twenty-second approach, even in this loss-free model.

\section{Why the wafer has nearly one temperature}

The uniform-wafer assumption can be checked by solving for the slowest decay through both layers. Let $c_g$ and $c_s$ be heat capacities per unit volume, and $k_g$ and $k_s$ conductivities, of gas and silicon. Write the difference from plate temperature as $u(z)e^{-st}$. The heat equation becomes
\[
k_g u''=-s c_g u \quad\text{(gas)},\qquad
k_s u''=-s c_s u\quad\text{(silicon)}.
\]
At the plate $u=0$. At the top of the wafer, taken as insulated here, $u'=0$. The solutions are therefore
\[
u=A\sin(qz),\qquad u=B\cos[p(g+d-z)],
\]
with $q^2=sc_g/k_g$ and $p^2=sc_s/k_s$. At $z=g$, temperature and heat flux are continuous:
\begin{align}
A\sin(qg)&=B\cos(pd),\\
k_gAq\cos(qg)&=k_sBp\sin(pd).
\end{align}
Dividing the second equation by the first gives
\begin{equation}
k_gq\cot(qg)=k_sp\tan(pd).
\label{eq:match}
\end{equation}

Introduce the resistances $R_g=g/k_g$ and $R_w=d/k_s$, the gas heat capacity $C_g=c_gg$, and $C=c_sd$. Then
\[
(qg)^2=sR_gC_g,\qquad (pd)^2=sR_wC.
\]
For slow decay both are small. Using $x\cot x\simeq1-x^2/3$ and $x\tan x\simeq x^2(1+x^2/3)$ in Eq.~\eqref{eq:match},
\[
\frac1{R_g}\left(1-\frac{sR_gC_g}{3}\right)
\simeq sC\left(1+\frac{sR_wC}{3}\right).
\]
The leading solution is $s=1/(R_gC)$. Substituting it in the small terms and keeping first order,
\begin{align}
\frac1s&\simeq R_gC
\frac{1+R_w/(3R_g)}{1-C_g/(3C)}\nonumber\\
&\simeq R_gC+\frac{R_wC}{3}+\frac{R_gC_g}{3}.
\end{align}
With $k_s=120$ W m$^{-1}$ K$^{-1}$, the Biot number is $R_w/R_g=0.00195$, and $C_g/C=7.36\times10^{-5}$. The correction to $\tau$ is 0.0674\%. The slowest eigenvalue of the discretized two-layer heat equation gives the same 0.0674\%. Within this model, the temperature drop inside the wafer is negligible.

The opposite limit is perfect thermal contact. As $R_g\to0$, the left side of Eq.~\eqref{eq:match} grows without bound, so the slowest mode has $pd=\pi/2$. Then
\[
\frac1s=\frac{4}{\pi^2}R_wC
=\frac4{\pi^2}\,\frac{775\times10^{-6}}{120}\,(1339)\ \mathrm{s}
\approx3.5\ \mathrm{ms}.
\]
The thermal resistance of the gap, not that of the silicon, makes the warm-up take seconds. Equation~\eqref{eq:tau} cannot be continued to zero gap, where it would predict zero time.

\section{Other heat paths and a finite plate}

Radiation acts in parallel with conduction. For black surfaces its flux is
\[
\sigma(T_p^4-T^4)
=\sigma(T_p-T)(T_p+T)(T_p^2+T^2),
\]
where $\sigma$ is the Stefan--Boltzmann constant. Replacing both temperatures in the last two factors by $T_m=361.40$ K gives a conductance $h_r=4\sigma T_m^3=10.7$ W m$^{-2}$ K$^{-1}$. Real surfaces, being less than black, exchange less by ordinary far-field radiation.

Let the top lose heat to surroundings at the starting temperature, with coefficient $h_t=10.0$ W m$^{-2}$ K$^{-1}$, a rough choice. Since $T-T_{\rm start}=\Delta T-\theta$,
\begin{align}
C\frac{d\theta}{dt}
&=-(h+h_r)\theta+h_t(\Delta T-\theta)\nonumber\\
&=-(h+h_r+h_t)\theta+h_t\Delta T.
\end{align}
The time constant and the final shortfall are thus
\begin{equation}
\tau'=\frac{C}{h+h_r+h_t},\qquad
\theta_\infty=\frac{h_t\Delta T}{h+h_r+h_t}.
\end{equation}
The numbers are $1339/322.5=4.15$ s and $870/322.5=2.70$ K. Integration with the full radiation law and varying properties gives 4.17 s, measured toward the wafer's own final temperature, and 2.57 K. The smaller shortfall is expected: near the end the air is warmer than 361 K, so conduction and radiation are stronger than the mean values used in the formula. Top loss shortens the time constant while preventing the wafer from reaching the plate temperature.

The plate also cools when it gives up heat. If the plate has one temperature throughout, its areal heat capacity is $C_p$ and its heater does not respond,
\[
\frac{dT}{dt}=\frac{h\theta}{C},\qquad
\frac{dT_p}{dt}=-\frac{h\theta}{C_p}.
\]
Subtracting the first from the second,
\[
\frac{d\theta}{dt}=-h\left(\frac1C+\frac1{C_p}\right)\theta,
\]
so the time constant is $\tau C_p/(C_p+C)$. Without losses, $CT+C_pT_p$ is conserved. The common final temperature lies below the initial plate temperature by $C\Delta T/(C_p+C)$. For a 10 mm aluminium plate, $C_p=24300$ J m$^{-2}$ K$^{-1}$; the factor is 0.948 and the drop is 4.54 K. A real heater works to remove this drop, at a rate set by its power and control system, which are not modelled here.

\section{The air under a falling wafer}

The derivation so far starts with the wafer already at its final gap. A wafer released above a smooth, unvented plate must first squeeze air out. Let $H(t)$ be the current gap, $R$ the wafer radius, $\mu$ the air viscosity and $V=-dH/dt$. To keep the estimate simple, treat the wafer as rigid and level, and the flow as viscous and incompressible.

In a thin film, $\mu\,\partial^2v/\partial z^2=dp/dr$, where $v$ is the radial speed and $p$ the excess pressure. With $v=0$ at both surfaces,
\[
v=\frac{1}{2\mu}\frac{dp}{dr}z(z-H),\qquad
\int_0^Hv\,dz=-\frac{H^3}{12\mu}\frac{dp}{dr}.
\]
Air displaced inside radius $r$ must cross its rim, so $\pi r^2V=2\pi r\int_0^Hv\,dz$. Hence
\[
\frac{dp}{dr}=-\frac{6\mu Vr}{H^3},\qquad
p=\frac{3\mu V}{H^3}(R^2-r^2),
\]
where $p(R)=0$ fixes the constant. The area average is
\[
\bar p=\frac2{R^2}\int_0^R p\,r\,dr
=\frac{3\mu VR^2}{2H^3}.
\]

Once drag balances the weight per area $P$, $V=2PH^3/(3\mu R^2)$. Therefore
\[
\frac{d}{dt}\frac1{H^2}=\frac{2V}{H^3}
=\frac{4P}{3\mu R^2}=\frac1{g^2t_s},\qquad
t_s=\frac{3\mu R^2}{4Pg^2}.
\]
For release height $H_0$ and $\xi=g/H_0$, integration gives
\[
\frac gH=\sqrt{\xi^2+\frac t{t_s}} .
\]
The final gap is reached at $t_f=t_s(1-\xi^2)$. During the fall the heating rate, at a given temperature difference, is $g/H$ times its value at the final gap. The equivalent heating time at the final gap is
\[
\int_0^{t_f}\frac gH\,dt=\frac{2t_s}{3}(1-\xi^3).
\]
The later heating curve is delayed by the difference between actual and equivalent time:
\begin{equation}
t_d=t_s\left(\frac13-\xi^2+\frac{2\xi^3}{3}\right).
\end{equation}

With $\mu=21.2\ \mu$Pa s, $P=17.7$ Pa and $H_0=1.0$ mm, $t_s=2.02$ s, the fall takes 2.00 s and the delay is about 0.7 s. Direct integration of the fall and heating agrees with the delay formula. Measured from release, the 63\% time becomes 5.1 s when conduction is the sole heat path.

The ratio of air inertia to viscosity, $\rho_{\rm air}VH/\mu$, is 1.14 at release, so the viscous approximation is poor there. Because $V\propto H^3$, this ratio falls as $H^4$ and is about 0.07 at half the release height. The model spends $3\xi^2t_s\approx0.06$ s above that height, a small part of the fall. Rigidity is a stronger simplification. The pressure is highest under the centre and bends a real wafer upward there, by up to about 40 $\mu$m for these data. If spacers stop every part of the wafer at the final gap, a calculation that couples the same thin-film flow to an isotropic elastic plate (Young's modulus 130--170 GPa, flat at release; not derived here) still gives a mean delay of about 0.7 s, but about 0.9 s at the centre and 0.6 s at the edge. Vents, grooves or slowly lowered pins change the delay itself.

\section{What the time constant does to diffusion}

Suppose the acid diffusivity is $D\propto\exp[-E/(k_BT)]$, with constant prefactor and activation energy $E$. Relative to a wafer held at $T_p$ throughout, the lost diffusion time is
\[
t_L=\int_0^\infty\left[1-\frac{D(T)}{D(T_p)}\right]dt.
\]
The exponent in the diffusivity ratio is
\[
-\frac E{k_B}\left(\frac1T-\frac1{T_p}\right)
=-\frac{E\theta}{k_BTT_p}
\simeq-ae^{-t/\tau},\qquad
a=\frac{E\Delta T}{k_BT_p^2},
\]
where $T$ in the denominator has been replaced by $T_p$. Put $y=ae^{-t/\tau}$, so $dt=-\tau\,dy/y$:
\[
t_L\simeq\tau\int_0^a\frac{1-e^{-y}}y\,dy.
\]
Integrating by parts, and using $\int_0^\infty e^{-y}\ln y\,dy=-\gamma$ with $\gamma$ Euler's constant,
\begin{align}
\frac{t_L}{\tau}
&\simeq(1-e^{-a})\ln a-\int_0^ae^{-y}\ln y\,dy\nonumber\\
&=(1-e^{-a})\ln a+\gamma+\int_a^\infty e^{-y}\ln y\,dy\nonumber\\
&=\ln a+\gamma+E_1(a).
\end{align}
The last step uses another integration by parts and $E_1(a)=\int_a^\infty e^{-y}\,dy/y$.

For a chosen $E=1.0$ eV, $a=6.88$. Here $E_1(a)$ is negligible, and $t_L\approx4.44(1.93+0.58)=11.1$ s. Quadrature without the approximation for $T$ gives 11.3 s. It is larger because $T<T_p$ makes the true exponent more negative.

The opening question now has an answer. For this activation energy, a 60 s bake timed from arrival at the final gap acts like about 49 s at plate temperature, if the plate stays at $T_p$ and top loss and cooling after the bake are left out. Since diffusion length varies as the square root of accumulated diffusion time, it is about 10\% shorter than the isothermal value. The warm-up should be included when that difference matters. The conditions are not minor: with the radiation and top loss above the same bake acts like about 40 s, and over the unregulated 10 mm plate, without losses, like about 34 s at the initial plate temperature.

A steady shortfall matters too. With the top loss above, 2.57 K lowers the final diffusivity by the factor $\exp(-6.88\times2.57/87)\approx0.82$. This reduction applies if the recipe temperature is that of the plate; a temperature measured on the wafer already contains the shortfall.

\section{How far the estimate can be trusted}

The wafer dimensions are standard for 300 mm silicon, while the gap and the bake temperature are choices made for this example. The activation energy depends on the resist, and the top loss on the lid and air flow. A single Arrhenius diffusivity is itself a simplification: in a chemically amplified resist, acid transport is coupled to the deprotection reaction, to quenchers and to acid loss, so the 10\% figure applies to this model only. The assumption most directly exposed to wafer bow is the uniform gap. Even a flat wafer, if supported only round its edge, would sag by about 0.1 mm, as much as the gap itself, so spacers are needed under its interior too. At fixed time and material properties, Eq.~\eqref{eq:tau} gives
\[
\frac{\partial T}{\partial\ln g}
=-\Delta T\,\frac t\tau e^{-t/\tau}.
\]
Its magnitude is greatest at $t=\tau$, where it equals $\Delta T/e$. Two separate wafers at gaps of 95 and 105 $\mu$m, a 10\% difference, therefore differ by up to 3.2 K during warm-up. Within one smoothly bowed wafer, lateral conduction reduces this difference only modestly: for a gap rising parabolically from 95 $\mu$m at the centre to 105 $\mu$m at the edge, to about 2.7 K.

The treatment of the air is less delicate. The Rayleigh number is 0.0035, far below the threshold of about 1700 for convection between rigid horizontal plates. The mean free path is 81 nm. Taking a temperature jump equivalent to two free paths of extra air at each surface, a rough kinetic estimate, lengthens $\tau$ by about 0.3\%.

Conduction with warm data gives 4.4 s; the modelled radiation and top loss reduce it to about 4.2 s, while the air cushion alone raises the 63\% time from release to 5.1 s. For a gap of exactly 100 $\mu$m and a plate held at $T_p$, the time constant is thus between 4 and 5 s, and the 63\% time from release is about 5 s. An unregulated 10 mm plate, combined with radiation and top loss, would bring the constant down to about 3.9 s. Since $\tau$ is proportional to the gap and the material data are rough, ``roughly 5 s'' is a fair summary of the scale, but a second significant digit is not justified.

\section*{Computed results}
\begin{verbatim}
Wafer thickness: 775 um
Air gap: 100 um
Wafer diameter: 300 mm
Start temperature: 296.15 K
Plate temperature: 383.15 K
Temperature step: 87.0 K
Silicon density: 2330 kg/m3
Silicon specific heat at 300 K: 710 J/(kg K)
Air conductivity at 300 K: 0.0260 W/(m K)
Time constant, 300 K data: 4.93 s
Mean wafer temperature: 339.65 K
Mean gas temperature: 361.40 K
Silicon specific heat, warm: 741.7 J/(kg K)
Air conductivity, warm: 0.0302 W/(m K)
Wafer heat capacity per area: 1339 J/(m2 K)
Gap conductance: 301.8 W/(m2 K)
Time constant, warm data: 4.44 s
63% time, nonlinear conduction: 4.44 s
Time to within 1 K, formula: 19.8 s
Time to within 1 K, nonlinear: 19.8 s
Silicon conductivity: 120 W/(m K)
Biot number: 0.00195
Gas/wafer heat capacity ratio: 7.36e-05
Layer correction, formula: 0.0674 %
Layer correction, eigenvalue: 0.0674 %
Black radiation conductance: 10.7 W/(m2 K)
Top loss coefficient: 10.0 W/(m2 K)
Time constant with both, formula: 4.15 s
63% time with both, nonlinear: 4.17 s
Final deficit, formula: 2.70 K
Final deficit, nonlinear: 2.57 K
Plate heat capacity per area: 24300 J/(m2 K)
Unregulated plate: tau factor: 0.948
Unregulated plate: final drop: 4.54 K
Air viscosity, warm: 21.2 uPa s
Wafer weight per area: 17.7 Pa
Release height: 1.0 mm
Settling scale: 2.02 s
Fall time to final gap: 2.00 s
Heating delay, formula: 0.656 s
Heating delay, integrated: 0.656 s
63% time from release, with delay: 5.09 s
Air inertia number at release: 1.14
Smaller compared gap: 95 um
Larger compared gap: 105 um
Largest temperature difference: 3.20 K
Activation energy: 1.0 eV
Arrhenius parameter a: 6.88
Lost diffusion time, formula: 11.1 s
Lost diffusion time, quadrature: 11.3 s
Rayleigh number of gap: 0.0035
Mean free path in air: 81 nm
Temperature-jump correction: 0.32 %
\end{verbatim}
